# Midpoint temperature of a slab with conductivity proportional to inverse temperature: test program

```python
"""Steady heat flow through a slab whose conductivity is k(T) = A/T.

Result under test: with faces at T_hot and T_cold the profile is
    T(x) = T_hot * (T_cold/T_hot)**(x/L),
so the midpoint is sqrt(T_hot*T_cold), and the heat flux is
    q = (A/L) * ln(T_hot/T_cold).
Symbols: x depth from the hot face (m), L thickness (m), A constant (W/m),
q flux from hot to cold (W/m^2), T absolute temperature (K).
Material inputs are rough typical values for GaAs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp
from scipy.optimize import brentq

T_hot, T_cold = 400.0, 100.0
L = 500e-6
k_300 = 45.0
A = k_300 * 300.0


def k_model(T):
    return A / T


def solve_steady(conductivity, t_left, t_right, cells=800):
    """Solve for uniform flux through thin layers by repeated correction."""
    T = np.linspace(t_left, t_right, cells + 1)
    dx = L / cells
    for _ in range(500):
        layer_k = conductivity(0.5 * (T[1:] + T[:-1]))
        resistance = dx / layer_k
        flux = (t_left - t_right) / resistance.sum()
        new = np.concatenate(([t_left], t_left - flux * np.cumsum(resistance)))
        change = np.max(np.abs(new - T))
        T = new
        if change < 1e-10:
            return np.linspace(0.0, L, cells + 1), T, flux
    raise RuntimeError("steady solver did not converge")


# Derived formulas
def profile(x):
    return T_hot * (T_cold / T_hot) ** (x / L)


T_mid = np.sqrt(T_hot * T_cold)
T_arith = 0.5 * (T_hot + T_cold)
q = A / L * np.log(T_hot / T_cold)

# Numerical steady state against the derived profile and flux
x, T_num, q_num = solve_steady(k_model, T_hot, T_cold)
mid = len(x) // 2
assert np.max(np.abs(T_num - profile(x))) < 1e-3
assert abs(T_num[mid] - T_mid) < 1e-3
assert abs(q_num / q - 1) < 1e-5

# Control: constant conductivity must give the arithmetic mean
_, T_const, _ = solve_steady(lambda T: k_300 + 0 * T, T_hot, T_cold)
assert abs(T_const[mid] - T_arith) < 1e-6

# The two halves carry the same flux
hot_half = quad(k_model, T_mid, T_hot)[0] / (L / 2)
cold_half = quad(k_model, T_cold, T_mid)[0] / (L / 2)
assert abs(hot_half / cold_half - 1) < 1e-9
assert abs(hot_half / q - 1) < 1e-9

# Face gradients (K/m, magnitudes) from the numerical profile
slope = -np.gradient(T_num, x, edge_order=2)
grad_hot = q / k_model(T_hot)
grad_cold = q / k_model(T_cold)
assert abs(slope[0] / grad_hot - 1) < 1e-4
assert abs(slope[-1] / grad_cold - 1) < 1e-4

# A straight profile would not be steady: its flux differs between the faces
straight_hot = k_model(T_hot) * (T_hot - T_cold) / L
straight_cold = k_model(T_cold) * (T_hot - T_cold) / L

# Apparent conductivity and the space-averaged temperature
T_av = (T_hot - T_cold) / np.log(T_hot / T_cold)
k_app = q_num * L / (T_hot - T_cold)
assert abs(simpson(T_num, x=x) / L - T_av) < 1e-3
assert abs(k_app / k_model(T_av) - 1) < 1e-5
q_wrong = k_model(T_arith) * (T_hot - T_cold) / L
x_250 = L * np.log(T_hot / T_arith) / np.log(T_hot / T_cold)
assert abs(np.interp(x_250, x, T_num) - T_arith) < 1e-2

# Debye heat capacity per volume, from rough GaAs inputs
atom_density, debye_T, sound_speed = 4.4e28, 350.0, 3500.0


def heat_capacity(T):
    def integrand(y):
        return y**4 * np.exp(-y) / (-np.expm1(-y)) ** 2
    integral = quad(integrand, 0.0, debye_T / T, epsabs=1e-12)[0] if T < 1e4 \
        else (debye_T / T) ** 3 / 3
    return 9 * atom_density * const.k * (T / debye_T) ** 3 * integral


dulong_petit = 3 * atom_density * const.k
assert abs(heat_capacity(5000.0) / dulong_petit - 1) < 1e-3

# Transient energy balance, started cold and started hot. The heat capacity
# is held at its 300 K value, although it is clearly smaller near 100 K, so
# the settling times are approximate.
C_vol = heat_capacity(300.0)
cells_t = 40
dx_t = L / cells_t


def warming_rate(t, inner):
    T = np.concatenate(([T_hot], inner, [T_cold]))
    flux = -k_model(0.5 * (T[1:] + T[:-1])) * np.diff(T) / dx_t
    return -np.diff(flux) / (C_vol * dx_t)


times = np.linspace(0.0, 20e-3, 2001)
settle = {}
final_mid = {}
for name, start in (("cold", T_cold), ("hot", T_hot)):
    run = solve_ivp(warming_rate, (0.0, times[-1]),
                    np.full(cells_t - 1, start), method="BDF",
                    t_eval=times, rtol=1e-7, atol=1e-6)
    assert run.success
    history = run.y[cells_t // 2 - 1]
    final_mid[name] = history[-1]
    outside = np.where(np.abs(history - T_mid) > 1.0)[0]
    settle[name] = times[outside[-1] + 1]
    assert abs(history[-1] - T_mid) < 0.01

# Straight start: the midpoint must cool from the arithmetic mean
straight = np.linspace(T_hot, T_cold, cells_t + 1)[1:-1]
assert warming_rate(0.0, straight)[cells_t // 2 - 1] < 0

# Neglected effect: steeper power law, same conductivity at 300 K
n = 1.2
p = 1 - n
T_mid_n = ((T_hot**p + T_cold**p) / 2) ** (1 / p)
q_n = k_300 * 300.0**n * (T_hot**p - T_cold**p) / (p * L)
_, T_pow, q_pow = solve_steady(lambda T: k_300 * (300.0 / T) ** n,
                               T_hot, T_cold)
assert abs(T_pow[mid] - T_mid_n) < 1e-3
assert abs(q_pow / q_n - 1) < 1e-5

# Neglected effect: equal contact resistance at both faces
R_contact = 1e-8


def contact_mismatch(flux):
    inner_hot = T_hot - flux * R_contact
    inner_cold = T_cold + flux * R_contact
    return flux - A / L * np.log(inner_hot / inner_cold)


q_contact = brentq(contact_mismatch, 0.5 * q, q)
face_hot = T_hot - q_contact * R_contact
face_cold = T_cold + q_contact * R_contact
_, T_contact, q_check = solve_steady(k_model, face_hot, face_cold)
assert abs(q_check / q_contact - 1) < 1e-5

# Neglected effect: finite phonon path, single-path kinetic estimate
path_cold = 3 * k_model(T_cold) / (heat_capacity(T_cold) * sound_speed)
path_hot = 3 * k_model(T_hot) / (heat_capacity(T_hot) * sound_speed)

# Neglected effects: electrons (Wiedemann-Franz) and internal radiation.
# The Lorenz number is the metallic one; for so dilute an electron gas the
# factor depends on the scattering, so only the order of magnitude holds.
carriers, mobility = 1e22, 0.8
lorenz = np.pi**2 / 3 * (const.k / const.e) ** 2
k_electron = lorenz * 300.0 * const.e * carriers * mobility
refr_index = 3.3
q_rad = refr_index**2 * const.sigma * (T_hot**4 - T_cold**4)

W = 1e-4  # W/m^2 to W/cm^2
print(f"Hot face, cold face: {T_hot:.0f}, {T_cold:.0f} K")
print(f"Thickness: {L*1e6:.0f} um")
print(f"Conductivity at 300 K (rough input): {k_300:.1f} W/(m K)")
print(f"Constant A: {A:.0f} W/m")
print(f"Midpoint, formula: {T_mid:.3f} K")
print(f"Midpoint, numerical steady state: {T_num[mid]:.3f} K")
print(f"Midpoint, constant-conductivity control: {T_const[mid]:.3f} K")
for f in (0.25, 0.75):
    print(f"Temperature at x/L = {f:.2f}: {profile(f*L):.1f} K")
print(f"Largest profile difference: {np.max(abs(T_num-profile(x))):.1e} K")
print(f"Drop over hot half: {T_hot-T_mid:.1f} K")
print(f"Drop over cold half: {T_mid-T_cold:.1f} K")
print(f"ln(T_hot/T_cold): {np.log(T_hot/T_cold):.4f}")
print(f"Flux, formula: {q*W:.1f} W/cm^2")
print(f"Flux, numerical: {q_num*W:.1f} W/cm^2")
print(f"Flux from hot-half integral: {hot_half*W:.1f} W/cm^2")
print(f"Flux from cold-half integral: {cold_half*W:.1f} W/cm^2")
print(f"Conductivity at hot face: {k_model(T_hot):.2f} W/(m K)")
print(f"Conductivity at cold face: {k_model(T_cold):.2f} W/(m K)")
print(f"Gradient size at hot face: {grad_hot*1e-6:.4f} K/um")
print(f"Gradient size at cold face: {grad_cold*1e-6:.4f} K/um")
print(f"Straight profile, hot-face flux: {straight_hot*W:.0f} W/cm^2")
print(f"Straight profile, cold-face flux: {straight_cold*W:.0f} W/cm^2")
print(f"Depth where T is {T_arith:.0f} K: {x_250*1e6:.1f} um")
print(f"Space-averaged temperature: {T_av:.2f} K")
print(f"Apparent conductivity: {k_app:.2f} W/(m K)")
print(f"Conductivity at {T_arith:.0f} K: {k_model(T_arith):.2f} W/(m K)")
print(f"Flux using that value: {q_wrong*W:.1f} W/cm^2")
print(f"Error of that flux: {100*(q_wrong/q-1):.1f} %")
print(f"Heat capacity in transient: {C_vol*1e-6:.2f} J/(cm^3 K)")
for name in ("cold", "hot"):
    print(f"Start {name}: midpoint at {times[-1]*1e3:.0f} ms:"
          f" {final_mid[name]:.3f} K")
    print(f"Start {name}: within 1 K after {settle[name]*1e3:.2f} ms")
print(f"Exponent {n}: midpoint {T_mid_n:.1f} K")
print(f"Exponent {n}: flux {q_n*W:.0f} W/cm^2")
print(f"Contact resistance (rough input): {R_contact:.0e} m^2 K/W")
print(f"With contacts: midpoint {T_contact[mid]:.2f} K")
print(f"With contacts: drop at each face {q_contact*R_contact:.2f} K")
print(f"Debye temperature (rough input): {debye_T:.0f} K")
print(f"Atom density (rough input): {atom_density*1e-6:.1e} cm^-3")
print(f"Sound speed (rough input): {sound_speed:.0f} m/s")
print(f"Phonon path at hot face: {path_hot*1e9:.0f} nm")
print(f"Phonon path at cold face: {path_cold*1e9:.0f} nm")
print(f"T change over one cold-face path: {grad_cold*path_cold:.3f} K")
print(f"T change over ten such paths: {10*grad_cold*path_cold:.2f} K")
print(f"Electron density (chosen): {carriers*1e-6:.0e} cm^-3")
print(f"Electron mobility (rough input): {mobility*1e4:.0f} cm^2/(V s)")
print(f"Electronic conductivity at 300 K (rough): {k_electron:.4f} W/(m K)")
print(f"Refractive index (rough input): {refr_index:.1f}")
print(f"Internal radiation, black-body scale: {q_rad*W:.2f} W/cm^2")
print(f"Radiation relative to conduction: {100*q_rad/q:.3f} %")
print("all good")
```

It prints:

```
Hot face, cold face: 400, 100 K
Thickness: 500 um
Conductivity at 300 K (rough input): 45.0 W/(m K)
Constant A: 13500 W/m
Midpoint, formula: 200.000 K
Midpoint, numerical steady state: 200.000 K
Midpoint, constant-conductivity control: 250.000 K
Temperature at x/L = 0.25: 282.8 K
Temperature at x/L = 0.75: 141.4 K
Largest profile difference: 8.6e-12 K
Drop over hot half: 200.0 K
Drop over cold half: 100.0 K
ln(T_hot/T_cold): 1.3863
Flux, formula: 3743.0 W/cm^2
Flux, numerical: 3743.0 W/cm^2
Flux from hot-half integral: 3743.0 W/cm^2
Flux from cold-half integral: 3743.0 W/cm^2
Conductivity at hot face: 33.75 W/(m K)
Conductivity at cold face: 135.00 W/(m K)
Gradient size at hot face: 1.1090 K/um
Gradient size at cold face: 0.2773 K/um
Straight profile, hot-face flux: 2025 W/cm^2
Straight profile, cold-face flux: 8100 W/cm^2
Depth where T is 250 K: 169.5 um
Space-averaged temperature: 216.40 K
Apparent conductivity: 62.38 W/(m K)
Conductivity at 250 K: 54.00 W/(m K)
Flux using that value: 3240.0 W/cm^2
Error of that flux: -13.4 %
Heat capacity in transient: 1.70 J/(cm^3 K)
Start cold: midpoint at 20 ms: 200.000 K
Start cold: within 1 K after 3.11 ms
Start hot: midpoint at 20 ms: 200.000 K
Start hot: within 1 K after 3.94 ms
Exponent 1.2: midpoint 190.6 K
Exponent 1.2: flux 4072 W/cm^2
Contact resistance (rough input): 1e-08 m^2 K/W
With contacts: midpoint 200.28 K
With contacts: drop at each face 0.37 K
Debye temperature (rough input): 350 K
Atom density (rough input): 4.4e+22 cm^-3
Sound speed (rough input): 3500 m/s
Phonon path at hot face: 16 nm
Phonon path at cold face: 109 nm
T change over one cold-face path: 0.030 K
T change over ten such paths: 0.30 K
Electron density (chosen): 1e+16 cm^-3
Electron mobility (rough input): 8000 cm^2/(V s)
Electronic conductivity at 300 K (rough): 0.0094 W/(m K)
Refractive index (rough input): 3.3
Internal radiation, black-body scale: 1.57 W/cm^2
Radiation relative to conduction: 0.042 %
all good
```
